\section*{Distant neighbours in radiative heat conduction along a nanoparticle chain}

\section{The system}

Equal particles sit on a straight line at spacing $d$. Two particles $n$ places apart, at temperatures $T$ and $T'$, exchange heat at the rate $G_n(T-T')$, with
\begin{equation}
G_n=\frac{G_1}{n^6}.
\end{equation}
Temperature differences are small, so $G_n$ is constant. Each pair exchanges heat as if the others were absent. Except where stated, the chain is infinite and loses no heat to its surroundings. In every comparison with a nearest-neighbour chain, $G_1$ is held fixed.

\section{Part (a): uniform gradient}

\textbf{Question.} Define $K$ by $J=-K\,dT/dx$, where $J$ is the heat current along the chain. Find $K$ and its percentage increase over the nearest-neighbour value. Why is the increase not that of the total conductance $\sum_n G_n$?

\textbf{Answer.} A linear profile is steady: each particle gains from its $n$th neighbour on one side what it loses to the $n$th on the other. Cut the chain between two particles. Exactly $n$ pairs of separation $nd$ straddle the cut, and each carries $G_n\,nd\,|dT/dx|$. Hence
\begin{equation}
K=\sum_{n\ge1}n\,(nd)\,G_n=dG_1\sum_{n\ge1}\frac1{n^4}=\zeta(4)\,dG_1 .
\end{equation}
One factor $n$ counts the pairs and the other is their larger temperature difference. The total conductance has neither factor, and its sum is $\zeta(6)=1.0173$.

To evaluate $\zeta(4)$, expand $x^2$ on $(-\pi,\pi)$ in cosines. Its mean is $\pi^2/3$. Two integrations by parts give the other coefficients:
\begin{align}
\frac1\pi\int_{-\pi}^{\pi}x^2\cos nx\,dx
&=-\frac{2}{\pi n}\int_{-\pi}^{\pi}x\sin nx\,dx=\frac{4(-1)^n}{n^2},\\
x^2&=\frac{\pi^2}{3}+4\sum_{n\ge1}\frac{(-1)^n\cos nx}{n^2}. \label{series}
\end{align}
Parseval's theorem equates the mean of $x^4$ with the squared mean plus half the sum of the squared coefficients:
\begin{equation}
\frac{\pi^4}{5}=\frac{\pi^4}{9}+8\,\zeta(4)
\quad\Rightarrow\quad \zeta(4)=\frac{\pi^4}{90}=1.0823 .
\end{equation}
The increase is 8.2 percent. Second neighbours supply $1/16$, or 6.25 percent, which is about three quarters of it.

\section{Part (b): short temperature waves}

\textbf{Question.} Each particle has heat capacity $C$. Find in closed form the decay rate of a temperature wave with phase $k$ per spacing, $0\le k\le\pi$. Does the increase found in (a) hold at all wavelengths?

\textbf{Answer.} Put $T_j=T_0+\theta(t)\cos kj$ into the heat balance. Since $\cos k(j+n)+\cos k(j-n)=2\cos kj\cos kn$,
\begin{equation}
C\dot\theta=-G_1f(k)\,\theta,\qquad f(k)=2\sum_{n\ge1}\frac{1-\cos kn}{n^6}.
\end{equation}
Four differentiations give $f''''=-2\sum\cos(kn)/n^2$, a uniformly convergent series. Setting $x=\pi-k$ in \eqref{series} turns $(-1)^n\cos nx$ into $\cos kn$, so
\begin{equation}
f''''=-\frac{(\pi-k)^2}{2}+\frac{\pi^2}{6}
=-\frac{\pi^2}{3}+\pi k-\frac{k^2}{2}.
\end{equation}
The series give $f(0)=f'(0)=f'''(0)=0$ and $f''(0)=2\zeta(4)$. Integrating four times,
\begin{equation}
f(k)=\zeta(4)k^2-\frac{\pi^2k^4}{72}+\frac{\pi k^5}{120}-\frac{k^6}{720}.
\end{equation}
For nearest neighbours alone, $f_1=2(1-\cos k)\simeq k^2$ at small $k$, so $f/f_1\to\zeta(4)$, in agreement with (a).

The ratio is 1.069 at a wavelength of 10 spacings and 1.0014 at 2 spacings. In the latter case $k=\pi$: even neighbours have equal temperatures and exchange nothing, while third neighbours contribute only $1/3^6$ of the nearest-neighbour term. The 8.2 percent therefore belongs to the long-wave, diffusive limit.

\section{Part (c): a finite chain}

\textbf{Question.} The end particles of a chain of $N$ are held at temperatures differing by $\Delta T$. Show that for $N>2$ the increase in current over the nearest-neighbour chain is smaller than in (a).

\textbf{Answer.} Consider
\begin{equation}
D=\sum_{i<j}G_{j-i}(T_i-T_j)^2
\end{equation}
with the end temperatures fixed. Setting $\partial D/\partial T_i=0$ for an inner particle states that its net heat flow vanishes. As $D$ is convex, the steady profile minimizes it. Regrouping the sum by particles gives $D=\sum_iT_iQ_i$, where $Q_i$ is the net heat leaving particle $i$. Only the ends contribute, with $Q=\pm J$, so the minimum is $J\Delta T$.

The linear profile cannot give less. It has $N-n$ pairs of separation $n$, each with temperature difference $n\Delta T/(N-1)$, so
\begin{equation}
\frac{J(N-1)}{G_1\Delta T}\le\sum_{n=1}^{N-1}\frac{N-n}{N-1}\,\frac1{n^4}<\zeta(4).
\end{equation}
The left side is the ratio to the nearest-neighbour current $G_1\Delta T/(N-1)$. The deficit arises mainly because a finite chain has fewer long pairs; the departure from a linear profile lowers the current slightly further.

Solving the heat balance numerically gives a ratio of 1.069 for $N=10$. Between $N=200$ and $400$ the resistance grows by $0.9239/G_1$ per particle, which equals $1/[\zeta(4)G_1]$ to the digits shown. For these long chains the resistance exceeds $(N-1)/[\zeta(4)G_1]$ by a constant end term of $0.106/G_1$.

\section{Part (d): origin of the sixth power}

\textbf{Question.} The particles are small spheres with isotropic polarizability $4\pi\varepsilon_0a(\omega)$. Derive $G_n$ from their fluctuating dipoles, first without and then with retardation. Does $K$ stay finite?

\textbf{Answer.} Let $a''=\mathrm{Im}\,a$ and $\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$. The zero-point part is dropped because it cancels in the net exchange. By the fluctuation-dissipation theorem, each dipole component has mean square $(2/\pi\omega)\,4\pi\varepsilon_0a''\Theta$ per unit positive frequency. A field $E$ delivers the power $\omega\,4\pi\varepsilon_0a''\langle E^2\rangle$ to a sphere. The static dipole field is $2p/(4\pi\varepsilon_0r^3)$ for the component along the line and $-p/(4\pi\varepsilon_0r^3)$ for each of the two across it. The squares sum to $4+1+1=6$. Multiplying these factors, the powers of $4\pi\varepsilon_0$ cancel:
\begin{equation}
G(r)=\int_0^\infty\frac{d\omega}{2\pi}\,\frac{\partial\Theta}{\partial T}\,\frac{24\,a''^2}{r^6}. \label{pair}
\end{equation}
The sixth power holds at every frequency, so within this approximation the factor $\zeta(4)$ depends neither on the material nor on the temperature.

With retardation, set $q=\omega/c$, $x=qr$ and $g=e^{iqr}/r$. The field components are $q^2g+g''$ along the line and $q^2g+g'/r$ across it. From $g'=(iq-1/r)g$ and $g''=(2/r^2-2iq/r-q^2)g$ they become
\begin{equation}
\frac{2(1-ix)e^{ix}}{r^3},\qquad -\frac{(1-ix-x^2)e^{ix}}{r^3}.
\end{equation}
The 6 is thus replaced by $4(1+x^2)+2(1-x^2+x^4)=6+2x^2+2x^4$. At neighbour $n$, $x=nx_1$ with $x_1=\omega d/c$. Relative to the quasi-static $G_1$, the sum over $N\gg1$ neighbours at one frequency is
\begin{equation}
\sum_{n=1}^{N}n^2\,\frac{6+2n^2x_1^2+2n^4x_1^4}{6n^6}
\simeq\zeta(4)+\frac{x_1^2}{3}\zeta(2)+\frac{x_1^4}{3}N .
\end{equation}
The last term grows without limit. For pairwise exchange through lossless vacuum, an infinite chain therefore has no finite $K$. The result of (a) describes gradients over lengths at which this term is still small.

\section{Part (e): silicon carbide spheres}

\textbf{Question.} Spheres of radius $R=5$ nm at 300 K in vacuum have
\begin{equation}
a=R^3\frac{\varepsilon-1}{\varepsilon+2},\qquad
\varepsilon=6.7\,\frac{\omega_L^2-\omega^2-i\gamma\omega}{\omega_T^2-\omega^2-i\gamma\omega},
\end{equation}
where $\omega_L,\omega_T,\gamma$ correspond to 970, 795 and 5 cm$^{-1}$. Find $K$ for $d=50$ nm. May the factor of (a) be used there, and at $d=20$ nm?

\textbf{Answer.} \emph{Conduction.} Numerical integration of \eqref{pair} gives $G_1=2.82\times10^{-15}$ W/K, so
\begin{equation}
K=1.0823\times(50\ \mathrm{nm})\times G_1=1.53\times10^{-22}\ \mathrm{W\,m/K}.
\end{equation}
Divided by the sphere cross-section $\pi R^2$, this is $1.9\times10^{-6}$ W/(m\,K).

\emph{Retardation.} The sphere resonance, where $\varepsilon\simeq-2$, lies at 0.116 eV, and there $x_1=0.029$. Averaged over the spectrum of \eqref{pair}, the $x_1^2$ term adds 0.04 percent to $K$. The last term would need about $4\times10^4$ neighbours to add 1 percent.

\emph{Leakage.} Black-body radiation of energy density $u=\omega^2\Theta/(\pi^2c^3)$ per unit frequency has $\langle E^2\rangle=u/\varepsilon_0$. A sphere absorbs $4\pi\omega a''u$ from it and, in equilibrium, emits as much. Differentiating with respect to temperature,
\begin{equation}
G_b=\int_0^\infty\frac{d\omega}{2\pi}\,\frac{\partial\Theta}{\partial T}\,8\left(\frac{\omega}{c}\right)^3a'' .
\end{equation}
Numerically $G_b/G_1=9.5\times10^{-4}$. With surroundings at uniform temperature, the excess temperature $\theta$ obeys $K\theta''=(G_b/d)\theta$ in the continuum limit. Its decay length is
\begin{equation}
\ell=d\sqrt{\frac{\zeta(4)G_1}{G_b}}=50\ \mathrm{nm}\times33.8=1.7\ \mu\mathrm{m}.
\end{equation}
This is long enough for diffusion to have a meaning, and far shorter than $4\times10^4$ spacings.

\emph{Multiple scattering.} A dipole also responds to the fields of its neighbours. Let $C$ be the matrix of static couplings, $2/r^3$ or $-1/r^3$, and $p^f$ the fluctuating dipoles. Then $p=p^f+aCp$, so the field matrix $C$ is replaced by $C(1-aC)^{-1}$. For weak coupling this is the series $C+CaC+\dots$; at 20 nm the series diverges near resonance. The closed form, which does not rely on the series, was therefore evaluated, with 40 neighbours on each side. Using 30 instead changes the factor $\sum n^2G_n/G_1$ by about $10^{-5}$.

\begin{center}
\begin{tabular}{lcc}
 & $d=50$ nm & $d=20$ nm\\
$G_1$ / pairwise $G_1$ & 0.997 & 0.613\\
$\sum n^2G_n/G_1$ & 1.0865 & 1.81\\
$K$ / pairwise $K$ & 1.001 & 1.024
\end{tabular}
\end{center}

At 50 nm the factor may be used: the increase is 8.65 instead of 8.23 percent. At 20 nm it may not, since distant neighbours add 81 percent to the nearest-neighbour part. Two things contribute: $G_1$ falls and the distant conductances grow. The second term of the series indicates the growth, but only qualitatively at 20 nm: stopping there gives a factor of 2.05 and misses the fall of $G_1$. For dipoles along the line, the direct second-neighbour coupling is $2/(2d)^3=0.25/d^3$, while the relay through the middle particle is $4a/d^6$. The peak of $a''$ is $17.6R^3$, so the relay reaches at least $0.07/d^3$ at 50 nm and $1.1/d^3$ at 20 nm.

In this dipole model the total $K$ at 20 nm nevertheless stays within a few percent of its pairwise value, because the fall of $G_1$ nearly offsets the larger factor. Nothing derived here makes that a general rule, and it does not survive the omitted higher multipoles. Including them up to fourth order, in the static limit, raises $K$ at 20 nm by about 12 percent and lowers the factor from 1.81 to about 1.66.

\emph{Real chains.} The material data are rough typical values for silicon carbide. Damping in so small a sphere may exceed the bulk value; near a narrow resonance $\int a''^2d\omega\propto1/\gamma$, so doubling $\gamma$ roughly halves $G_1$ but leaves the pairwise factor unchanged. The factor with multiple scattering does depend on it: at 20 nm the dipole value 1.81 becomes 1.29 for doubled $\gamma$ and 3.6 for halved $\gamma$. Higher multipoles are omitted from the values of $G_1$ and $K$ above; their expansion parameter $(R/d)^2$ is 0.01 at 50 nm and 0.06 at 20 nm. At 50 nm they would raise $K$ by about 1.4 percent and leave the factor almost unchanged; with doubled $\gamma$ the rise is about 2.8 percent at 50 nm and 21 percent at 20 nm. Residual gas adds to the leakage. For free-molecular nitrogen with full energy exchange at the surface, the flux is $p\bar v/(4k_BT)$ molecules per unit area, where $p$ is the pressure and $\bar v$ the mean speed. Each carries $2k_BT$ of translational and $k_BT$ of rotational energy, so the gas conductance is $4\pi R^2\cdot3p\bar v/(4T)$. It equals $G_b$ at $5\times10^{-5}$ Torr and $G_1$ at about 0.06 Torr. A substrate adds a further leakage and can also change the exchange between the spheres; neither effect is estimated here. Observing the 8 percent would thus require high vacuum and weak thermal contact with any support. The remaining computed values are in the numerical output. Its coupled-dipole ratios to pairwise values are too high by about $3\times10^{-4}$, because the two conductances were integrated on frequency meshes of different fineness; the ratios tabulated above are free of this bias.

\section*{Table of computed values}
\begin{verbatim}
zeta(4), conductivity factor: 1.082323
bond count across a cut: 1.082323
gain from all distant neighbours: 8.23 percent
gain from second neighbours alone: 6.25 percent
second-neighbour share of the gain: 75.9 percent
zeta(6), total conductance factor: 1.017343
rate gain, wavelength 100 spacings: 1.08214
rate gain, wavelength 10 spacings: 1.06920
rate gain, wavelength 2 spacings: 1.00145
resistance per added particle: 0.923938 /G_1
1/zeta(4): 0.923938
constant end term of resistance: 0.10578 /G_1
10-particle chain, gain in current: 1.06891
SiC: temperature 300 K, radius 5 nm
SiC: spacing 50 nm
SiC: high-frequency permittivity 6.7
SiC: LO, TO, damping 970, 795, 5 cm^-1
SiC: heat capacity 2.1 J/(cm^3 K)
sphere resonance: 932.7 cm^-1
sphere resonance: 0.1156 eV
peak Im a / radius^3: 17.59
pair conductance G_1: 2.820e-15 W/K
chain coefficient K: 1.526e-22 W m/K
K with nearest neighbours only: 1.410e-22 W m/K
conductivity K/(pi radius^2): 1.943e-06 W/(m K)
heat capacity of one sphere: 1.100e-18 J/K
relaxation time C/G_1: 0.390 ms
thermal diffusivity: 6.939 um^2/s
omega d/c at resonance: 0.0293
retardation, 1/n^4 term: 0.0435 percent of K
neighbours for 1 percent from 1/n^2 term: 4.41e+04
radiative leakage per sphere: 2.676e-18 W/K
leakage / G_1: 9.491e-04
healing length: 33.8 spacings
healing length: 1.69 um
N2 pressure, gas leak = radiative leak: 5.37e-05 Torr
coupled dipoles, spacing 50 nm (radius/spacing)^2 = 0.0100
  G_1 / pairwise G_1: 0.9977
  G_2 / G_1: 0.01657 (pairwise 0.01562)
  factor sum n^2 G_n / G_1: 1.0865
  K / pairwise K: 1.0015
  factor shift, mesh: -1.1e-14, chain length: 6.8e-06
coupled dipoles, spacing 20 nm (radius/spacing)^2 = 0.0625
  G_1 / pairwise G_1: 0.6127
  G_2 / G_1: 0.12866 (pairwise 0.01562)
  factor sum n^2 G_n / G_1: 1.8100
  K / pairwise K: 1.0247
  factor shift, mesh: -4.1e-12, chain length: 1.3e-05
\end{verbatim}
